Thermal runaway of a uniformly heated slab by projection onto its lowest mode

**1. A body with a single temperature**

Consider a small conducting body whose temperature T is the same throughout. A fixed electric field F heats it, and it loses heat to surroundings at T0 at the rate G(T − T0) per unit volume. Let its conductivity rise as σ(T) = σ0 exp[β(T − T0)], with σ0 = σ(T0) and β > 0. With C the heat capacity per unit volume, the heat balance is

C dT/dt = σ0F² exp[β(T − T0)] − G(T − T0).   (1)

Multiply by β/G and define θ = β(T − T0), s = Gt/C and q = βσ0F²/G. Then

dθ/ds = q e^θ − θ.   (2)

The exponential lies on or above its tangent at θ = 1, which is the line e + e(θ − 1) = eθ. Hence

e^θ ≥ eθ for every real θ, with equality at θ = 1.   (3)

If q > 1/e, then q e^θ > θ: for θ > 0 this follows from q e^θ ≥ qeθ > θ, and for θ ≤ 0 the left side is positive while the right side is not. Heating exceeds loss at every temperature, so no steady state exists. At q = 1/e the two balance at θ = 1, a temperature rise of 1/β.

In a slab the temperature varies with position and heat leaves by diffusion. A suitable average of θ nevertheless obeys an inequality of the form (2), with the decay rate of the slowest diffusion mode in place of the loss coefficient.

**2. The slab and its scaled equation**

Let the slab occupy −a < x < a, with constant thermal conductivity κ and both faces held at T0. The field has the same strength F at every x and does not change with time. This condition is met by a dc voltage applied along a long plate, parallel to its faces. The temperature then depends on x alone, the current density σ(T(x))F points along the plate, and its divergence vanishes whatever the profile T(x). A field across the thickness behaves differently and is treated in Section 8.

The heat equation is

C ∂T/∂t = κ ∂²T/∂x² + σ0F² exp[β(T − T0)].   (4)

Use ξ = x/a, τ = κt/(Ca²) and θ = β(T − T0). The time derivative becomes (κ/(βa²)) θ_τ and the diffusion term (κ/(βa²)) θ_ξξ, where subscripts denote derivatives. Multiplying (4) by βa²/κ gives

θ_τ = θ_ξξ + δ e^θ,  θ(±1, τ) = 0,   (5)

δ = βσ0F²a²/κ.   (6)

This δ is the Frank-Kamenetskii parameter formed with the half-thickness. With the full thickness in its place it would be four times larger.

The claim is that (5) has no steady state when δ > π²/(4e) ≈ 0.9077.

**3. Projection**

Without heating, the slowest decaying solution of (5) is cos(πξ/2) exp(−π²τ/4). Normalize its shape to unit integral. Since ∫cos(πξ/2)dξ over −1 < ξ < 1 equals 4/π, set

φ(ξ) = (π/4) cos(πξ/2),  φ_ξξ = −(π²/4)φ,  φ(±1) = 0.   (7)

Inside the slab φ is positive, so it can serve as the weight of an average. Write ⟨g⟩ = ∫φg dξ, with all integrals from −1 to 1 unless marked otherwise, and let

A(τ) = ⟨θ⟩.   (8)

Multiply (5) by φ and integrate. Two integrations by parts give for the diffusion term

∫φθ_ξξ dξ = [φθ_ξ − φ_ξθ] + ∫φ_ξξθ dξ.   (9)

The bracket, taken between the faces, vanishes: its first term because φ is zero there, its second because θ is. With (7) the last integral equals −(π²/4)A. Therefore

dA/dτ = −(π²/4)A + δ⟨e^θ⟩.   (10)

No approximation has been made. In particular, θ has not been assumed to have the shape of φ. Equation (10) is not closed, however, because ⟨e^θ⟩ depends on the whole profile.

**4. Closing the equation from below**

The tangent to the exponential at the point A gives, at each ξ,

e^θ ≥ e^A[1 + (θ − A)].   (11)

Multiply by φ > 0 and integrate. Since ⟨1⟩ = 1 and ⟨θ⟩ = A, the term in θ − A averages to zero, and

⟨e^θ⟩ ≥ e^A.   (12)

This is Jensen's inequality. It is strict for a continuous profile that is not constant, because (11) is then strict on an interval where φ is positive. Physically, hot parts of the slab gain more heating than equally displaced cold parts lose. For the lopsided profile θ = (1 − ξ²)(1.3 + 0.4ξ + 0.8ξ²), quadrature gives A = 1.142, e^A = 3.134 and ⟨e^θ⟩ = 3.216, so replacing the average by e^A loses less than 3% of the heating here.

From (10) and (12),

dA/dτ ≥ H(A),  H(A) = δe^A − (π²/4)A.   (13)

**5. No steady state**

Suppose δ > π²/(4e). For A > 0, inequality (3) gives

H(A) ≥ (δe − π²/4)A > 0.   (14)

For A ≤ 0, the first term of H is positive and the second, −(π²/4)A, is not negative, so again H(A) > 0. By (13), dA/dτ is positive for every possible profile. In a steady state dA/dτ would be zero. Hence no steady state exists.

The borderline value δ = π²/(4e) is excluded as well. There H(A) ≥ 0, but a steady profile cannot be constant: it vanishes at the faces, and a constant zero would not satisfy (5), whose source is positive. Inequality (12) is then strict, and dA/dτ > 0 once more.

For δ > π²/(4e) the argument also limits the duration of the heating. H is positive and grows exponentially as A → ∞, so its minimum over A ≥ A(0) is positive and the integral

τ_b = ∫ from A(0) to ∞ of dA/H(A)   (15)

is finite. Dividing (13) by H(A) and integrating in time shows that the time elapsed while A rises to any finite value is less than τ_b. No bounded solution of (5) can therefore last until τ_b.

For a slab that starts cold, θ = 0, there is also a simple lower limit. Without loss to the faces every point would obey dθ/dτ = δe^θ, and θ would diverge at τ = 1/δ. Cold faces can only delay this, by the comparison principle for the heat equation. The runaway time τ_r thus satisfies

1/δ ≤ τ_r ≤ τ_b.   (16)

For large δ the loss term in H becomes unimportant and δτ_b → ∫ from 0 to ∞ of e^(−A)dA = 1, so the two limits meet. In this adiabatic limit the runaway time is C/(βσ0F²), which contains neither the thickness nor the thermal conductivity.

**6. How sharp the condition is**

The steady states of (5) can be found in closed form. Let p be the largest value of θ. Multiplying θ_ξξ = −δe^θ by θ_ξ and integrating from the maximum, where θ_ξ = 0, gives

½θ_ξ² = δ(e^p − e^θ).   (17)

The slope has the same magnitude at equal θ on either side of the maximum, so both faces are equally far from it and it lies at ξ = 0. For ξ > 0 put θ = p − 2 ln cosh u. Then e^p − e^θ = e^p tanh²u and θ_ξ = −2u_ξ tanh u. Equation (17) becomes 2u_ξ² = δe^p, so u = ξ√(δe^p/2). The condition θ(1) = 0 requires cosh u(1) = e^(p/2), or

δ = 2e^(−p) arccosh²(e^(p/2)).   (18)

With w = arccosh(e^(p/2)) this reads δ = 2w²/cosh²w, whose logarithmic derivative is 2/w − 2 tanh w. This decreases steadily and changes sign once, where w tanh w = 1. Thus δ rises from zero to a single maximum, the fold, and then falls back to zero. The fold lies at

δ_f = 0.8785,  p_f = 1.187.   (19)

Below the fold there are two steady states for each δ, and above it none. The projected condition π²/(4e) is 3.3% above the fold. It is sufficient for the absence of steady states but not necessary.

The difference can be traced. In a steady state (10) gives δ = (π²/4)A/⟨e^θ⟩. The proof replaced ⟨e^θ⟩ by the smaller e^A, and then A e^(−A) by its largest value 1/e. Each replacement can only raise the bound.

Integration of (5) from a cold start agrees with this picture. At δ = 0.85 the midplane settles at θ = 0.909. At δ = 0.895, between the fold and the projected bound, it does not settle but reaches θ = 10 at τ = 11.5. The projection says nothing about this narrow interval.

**7. A conductivity that does not rise without limit**

An exponential law cannot hold at all temperatures. For thermally activated hopping of small polarons, with hopping energy E, the adiabatic form is

f = σ(T)/σ0 = (T0/T) exp[g(1 − T0/T)],  g = E/(kT0).   (20)

Its logarithmic slope at T0 is

β = (g − 1)/T0,   (21)

where the −1 comes from the factor T0/T. In terms of v = T/T0, ln f = g(1 − 1/v) − ln v has the second derivative −2g/v³ + 1/v². This is negative for v < 2g, so ln f is concave there and the heating grows more slowly than e^θ.

The proof can be adapted to a limited temperature range. Choose a ceiling Θ in the concave range, with f(Θ) > 1. A concave function lies on or above its chord, and ln f = 0 at θ = 0, so

f(θ) ≥ e^(sθ) for 0 ≤ θ ≤ Θ,  s = ln f(Θ)/Θ.   (22)

A steady profile is not negative, since it is concave in ξ and vanishes at the faces. If its peak does not exceed Θ, then (22) and Jensen's inequality give ⟨f⟩ ≥ e^(sA), and (3) gives e^(sA) ≥ esA. The contradiction of Section 5 now arises when

δ > π²/(4es).   (23)

Under this condition no steady state has a peak at or below Θ. Because s < 1, the required δ is larger than for the exponential law. From a cold start, the time to reach the ceiling is at most

τ_Θ = ∫ from 0 to Θ of dA/[δe^(sA) − (π²/4)A],   (24)

since A cannot exceed Θ while the peak stays below it. A hotter steady state is not excluded. Whether it has any meaning depends on whether the solid and its conduction law survive to that temperature.

**8. Other cooling, and another direction of the field**

*Thermal contacts.* Let each face lose heat to a sink at T0 through a contact of conductance h per unit area. Then θ_ξ = ∓Bi θ at ξ = ±1, with Bi = ha/κ. Take φ proportional to cos μξ and require the same condition of it:

μ tan μ = Bi,  0 < μ < π/2.   (25)

At ξ = 1 the bracket in (9) is φ(−Bi θ) − (−Bi φ)θ = 0, and likewise at ξ = −1. Everything else goes through with μ² in place of π²/4, so no steady state exists for δ > μ²/e. For Bi → ∞, μ → π/2 and the earlier result returns. For Bi → 0, μ² → Bi and the condition becomes βσ0F²a/h > 1/e. This is the result of Section 1, because a slab with surface loss h on both faces has G = h/a.

*Variable thermal conductivity.* Suppose κ depends on temperature but does not exceed rκ(T0) up to the ceiling. In a steady state the variable ψ = ∫ from 0 to θ of κ/κ(T0) dθ′ obeys ψ_ξξ + δf = 0. Since ψ ≤ rθ, (22) gives f ≥ exp(sψ/r), and the bound (23) is multiplied by r.

*Field across the thickness.* If a dc current flows from face to face, its density must be the same at every x. The field is then J/σ, weakest where the slab is hottest, and the local heating J²/σ falls with temperature. Let F in (6) now mean the mean field, and write the local field as F v_ξ, with v_ξ = j e^(−θ), v(0) = 0 and v(1) = 1. For a profile symmetric about the midplane,

θ_ξξ = −δ e^θ v_ξ² = −δ j v_ξ.   (26)

One integration from the midplane gives θ_ξ = −δjv. Dividing by v_ξ gives dθ/dv = −δv e^θ, or e^(−θ)dθ = −δv dv. Integrating from the midplane, where θ = p and v = 0,

e^(−θ) = e^(−p) + δv²/2.   (27)

At the face θ = 0 and v = 1, so

δ = 2(1 − e^(−p)).   (28)

Every δ below 2 therefore has a steady state: (28) fixes p, (27) gives θ(v), and dξ = e^θdv/j gives the position, with j = ∫ from 0 to 1 of e^θdv. At δ = 1.2, well above π²/(4e), the peak is ln 2.5 = 0.916, and a direct numerical solution of the boundary-value problem gives the same value. The theorem of Section 5 thus does not carry over to a field across the thickness.

**9. A plate in the regime of LaMnO3**

Take a plate 1 mm thick with rough parameters for the small-polaron conductor LaMnO3: E = 0.25 eV, σ0 = 0.01 S/cm at T0 = 300 K, κ = 0.02 W/(cm K) and C = 3 J/(cm³ K). A field of 200 V/cm is applied along the plate and both faces are cooled. Here g = 9.670, and (21) gives β = 8.670/300 K = 0.0289 K⁻¹. With a = 0.05 cm,

δ = 0.0289 × 0.01 × 200² × 0.05²/0.02 = 1.445.   (29)

This is 1.59 times π²/(4e). Since δ grows as F², the bound corresponds to

F = 200 V/cm × √(0.9077/1.445) = 158.5 V/cm,   (30)

or about 15.9 kV/m. The exact fold of the exponential law lies at 155.9 V/cm, where the midplane is 41 K above the faces.

The time unit is Ca²/κ = 3 × 0.05²/0.02 = 0.375 s. At 200 V/cm, integration of the exponential model from a cold start reaches θ = 10 at τ = 1.189, or 0.446 s. The bound (15) is τ_b = 1.325, or 0.497 s, and the adiabatic limit 1/δ is 0.692. The time found lies between them, as (16) requires.

The polaron law (20) changes the critical field noticeably. Its cold steady branch ends at δ = 1.020, or 168.0 V/cm, with a midplane rise of 57 K. Between 158.5 and 168.0 V/cm the exponential law has no steady state, yet the polaron law still has a cold one. In this interval the simple criterion would wrongly predict runaway.

At 200 V/cm, condition (23) settles the matter for a ceiling of 400 K. There Θ = 2.890 and s = 0.737, so the bound is 0.9077/0.737 = 1.232, which δ exceeds. A field above 184.6 V/cm is enough for this exclusion. The midplane reaches 400 K after 0.60 s, within the 1.12 s allowed by (24). Raising the ceiling until (23) becomes an equality excludes every steady state with a peak below about 465 K, a temperature passed after 0.69 s. The formal hot steady state of (20) lies near 10,000 K, where no solid plate exists, so it offers no protection.

The neglected effects differ greatly in size. Contacts with h = 10 W/(cm² K) give Bi = 25 and μ = 1.5105, which lowers the exponential-law bound from 158.5 to 152.4 V/cm. For end electrodes 1 cm apart that also cool the plate, a half-wave along its length adds (πa/L)² to π²/4, where L is their distance. This raises the lowest decay rate by 1%, but it counts only the heat conducted to the ends. Cold ends are also more resistive than the warm middle, so they take more than their share of the voltage and weaken the field in the middle. When the heat and current equations are solved together for the exponential law, the fold moves to δ ≈ 0.975, with F now the mean field. This is 11% higher in δ and about 5% higher in field than without cold ends, and it lies above π²/(4e). The bound is proved for a uniform field, and cold ends this close together break it. For the polaron law the same calculation ends the cold branch near 178 V/cm, still below the 200 V/cm of the example. The proof of the exclusion up to 400 K still holds if κ rises by up to 17%; a larger rise is not covered by it. For a hop length d = 0.39 nm, eFd/(2kT0) is 1.5 × 10⁻⁴, and the resulting change of the hopping conductivity, estimated from a sinh law, is a few parts in 10⁹.

For a real plate an important uncertainty is σ0, which in LaMnO3 depends strongly on oxygen content. With the other parameters and β fixed, the critical field varies as σ0^(−1/2), so a tenfold larger conductivity lowers it by a factor of 3.2. The numbers above therefore describe a regime and not a particular specimen. Two assumptions need particular care in devices. A supply with a series resistance or a current limit does not hold F fixed as the plate heats, and can stop a runaway that a stiff voltage source would sustain. A switching film between a bottom and a top electrode carries its field across the thickness. With the exponential law, ideal face cooling and all parameters fixed, (19) and (28) then raise the limiting mean field by a factor of √(2/0.8785) = 1.51. This factor is formal, because the peak temperature grows without bound as δ → 2 and the exponential law fails before that. Nor does it carry over to very thin films: with the parameters above, a film 100 nm thick would need about 2.4 MV/cm to reach δ = 2. There eFd/(2kT0) is about 1.8, so the conduction is no longer ohmic, and dielectric breakdown may come first. The criterion π²/(4e) applies to a long plate whose faces are both held close to T0 and which is biased along them by a stiff source, within the temperature range where the exponential conductivity law holds. The numerical output below lists the main values used here.

Numbers as computed

```
threshold pi^2/(4e): 0.90771
threshold found by minimization: 0.90771
exact fold delta: 0.87846, peak theta 1.1868
bound above fold: 3.33 %
test profile: A = 1.1423, exp(A) = 3.1340
test profile: average of exp(theta) = 3.2158
delta 0.85: settles at peak theta 0.9092
delta 0.895: theta = 10 reached at tau = 11.50
across-thickness dc, delta 1.2: peak 0.9163
-- example inputs, rough LaMnO3 regime --
T0 = 300 K, hopping energy = 0.25 eV
sigma(T0) = 0.01 S/cm, kappa = 0.02 W/(cm K)
C = 3.0 J/(cm^3 K), half-thickness = 0.05 cm
field = 200 V/cm, electrode distance = 1.0 cm
-- example results, exponential law --
E/(k T0) = 9.670, beta = 0.02890 1/K
delta = 1.4451, delta/threshold = 1.592
time unit C a^2/kappa = 0.3750 s
field at threshold = 158.5 V/cm
field at exact fold = 155.9 V/cm
temperature rise at exact fold = 41.1 K
tau 0.9510: A = 1.3276, projected lower bound 1.2446
theta = 10 reached: tau 1.1888, 0.446 s
runaway bound: tau 1.3254, 0.497 s
-- example results, polaron law --
fold delta = 1.0199, peak theta 1.644
fold field = 168.0 V/cm
temperature rise at fold = 56.9 K
no steady state with peak below 464.7 K
that peak in theta = 4.759, chord s = 0.6281
that peak is reached after 0.690 s
400 K: theta = 2.890, chord s = 0.7370
400 K: threshold delta = 1.2317
400 K: field needed = 184.6 V/cm
400 K reached after 0.599 s
400 K time bound = 1.122 s
formal hot steady state = 10207 K
-- neglected effects --
face contact 10 W/(cm^2 K): Biot 25.0, mu 1.5105
with contact: threshold 0.8393, fold 0.8127
with contact: threshold field 152.4 V/cm
end cooling raises lowest decay rate by 1.00 %
allowed rise of kappa up to 400 K: 17.3 %
hop length = 0.39 nm, eFd/(2kT0) = 1.51e-04
field-dependent hopping raises sigma by 3.8e-09 (fraction)
cold Joule heat leaving each face = 20.0 W/cm^2
```
